# The London energy formula for collinear hydrogen abstraction by a radical

A hydrogen atom from a plasma reaches a methyl group in a porous low-k film and removes one of its hydrogens. The C–H bond that breaks is worth about 4.6 eV, yet the reaction does not need 4.6 eV, because a new H–H bond grows while the old one fades. The question is how three electrons share two partial bonds, and what energy the shared arrangement has.

Call the attacking atom A, the transferred hydrogen B and the carbon end C. Each contributes one active electron in one orbital, a, b or c. All other electrons are left out.

## Assumptions

The algebra uses atomic units.

1. Each orbital holds one electron. Ionic configurations, with two electrons in one orbital, are excluded.
2. The orbitals are real and orthonormal, and the Hamiltonian contains no spin operators:
\[
H=V_{nn}+\sum_i h(i)+\sum_{i<j}\frac1{r_{ij}} .
\]

Here \(V_{nn}\) is the repulsion of the cores. Assumption 2 is replaced by a different one, stated in Remark 1, when the formula is applied to bonds. With total spin projection \(M_S=1/2\) there are three covalent determinants, labelled by the site of the down spin (marked by a bar):
\[
D_a=|\bar a\,b\,c|,\qquad D_b=|a\,\bar b\,c|,\qquad D_c=|a\,b\,\bar c| .
\]
The orbital order a, b, c is kept in all three, which fixes the signs below.

## Lemma 1: the matrix elements

**Statement.** Define
\[
Q=V_{nn}+\sum_i h_{ii}+\sum_{i<j}(ii|jj),\qquad J_{ij}=(ij|ij),
\]
where \((ij|kl)\) is the repulsion between the charge distributions \(ij\) and \(kl\). In the basis \(D_a,D_b,D_c\),
\[
H=Q\,\mathbf 1-M,\qquad
M=\begin{pmatrix}J_{bc}&J_{ab}&J_{ac}\\J_{ab}&J_{ac}&J_{bc}\\J_{ac}&J_{bc}&J_{ab}\end{pmatrix}.
\]

**Proof.** A determinant of \(N\) electrons is \(\sqrt{N!}\,\mathcal A\,\Pi\), where \(\Pi\) is a product of spin orbitals and \(\mathcal A=(1/N!)\sum_P\varepsilon_P P\) is the antisymmetrizer, with \(\varepsilon_P=\pm1\) the parity. Since \(\mathcal A^2=\mathcal A\) and \(\mathcal A\) commutes with \(H\),
\[
\langle D|H|D'\rangle=\sum_P\varepsilon_P\langle\Pi|H\,P|\Pi'\rangle .
\]
There are three kinds of permutation.

The identity gives \(Q\) if the spins in \(D\) and \(D'\) agree site by site, and zero otherwise.

An exchange of orbitals \(i\) and \(j\) displaces two electrons. Any operator that does not act on both leaves a factor \(\langle i|j\rangle=0\). The surviving term is their mutual repulsion, \((ij|ij)=J_{ij}\), with parity \(-1\). The spin factor is one if swapping the spins on \(i\) and \(j\) turns \(D'\) into \(D\), and zero otherwise.

A cyclic permutation displaces three electrons, while \(H\) acts on at most two at once. A vanishing overlap remains, so the term is zero.

For \(D_a\), swapping the two up spins on b and c changes nothing, which gives the diagonal term \(-J_{bc}\). Swapping a and b moves the down spin to b, which gives \(-J_{ab}\) between \(D_a\) and \(D_b\). The other elements follow by relabelling. ∎

The same rule for two electrons gives diagonal elements \(Q\) and off-diagonal elements \(-J\) between \(|\bar a b|\) and \(|a\bar b|\). The vectors \((1,-1)\) and \((1,1)\) have energies \(Q+J\) and \(Q-J\).

## Lemma 2: which combinations are doublets

**Statement.** The state \(c_aD_a+c_bD_b+c_cD_c\) is a doublet if and only if \(c_a+c_b+c_c=0\). The vector \((1,1,1)\) is the quartet.

**Proof.** The raising operator \(S_+\) turns the single down spin up without changing the orbital order, so each \(D_k\) becomes \(|a\,b\,c|\) and
\[
S_+\sum_k c_kD_k=\Big(\sum_k c_k\Big)|a\,b\,c| .
\]
If the sum vanishes, \(S^2=S_-S_++S_z(S_z+1)\) gives \(\tfrac12\cdot\tfrac32=\tfrac34\), the doublet value. Conversely, a doublet has no component with \(M_S=3/2\), so the sum must vanish. Lowering \(|a\,b\,c|\) gives \(D_a+D_b+D_c\), the quartet. ∎

For two electrons the same argument makes \((1,-1)\) the singlet and \((1,1)\) the triplet:
\[
E_S=Q+J,\qquad E_T=Q-J .
\]

## Theorem

For \(H=Q\,\mathbf 1-M\) in an orthonormal covalent basis, the doublet energies are
\[
E_\pm=Q\pm R,
\]
\[
R=\sqrt{\tfrac12\left[(J_{ab}-J_{bc})^2+(J_{bc}-J_{ac})^2+(J_{ac}-J_{ab})^2\right]},
\]
and the quartet energy is \(Q-J_{ab}-J_{bc}-J_{ac}\). The London energy is \(E_-\).

**Proof.** Every row of \(M\) sums to \(J_{ab}+J_{bc}+J_{ac}\), so \((1,1,1)\) is an eigenvector with that eigenvalue. This gives the quartet energy.

An orthonormal basis of the zero-sum space is
\[
d_1=\frac{(0,1,-1)}{\sqrt2},\qquad d_2=\frac{(2,-1,-1)}{\sqrt6}.
\]
In \(d_1\) the down spin is never on a, and b and c form a singlet pair. Acting with \(M\),
\[
Md_1=\frac1{\sqrt2}\begin{pmatrix}J_{ab}-J_{ac}\\J_{ac}-J_{bc}\\J_{bc}-J_{ab}\end{pmatrix}.
\]
The projection on \(d_1\) is
\[
d_1^{T}Md_1=\tfrac12\left[(J_{ac}-J_{bc})-(J_{bc}-J_{ab})\right]=\tfrac12(J_{ab}+J_{ac})-J_{bc},
\]
and the projection on \(d_2\) is
\[
\begin{aligned}
d_2^{T}Md_1&=\frac{2(J_{ab}-J_{ac})-(J_{ac}-J_{bc})-(J_{bc}-J_{ab})}{\sqrt{12}}\\
&=\frac{\sqrt3}{2}(J_{ab}-J_{ac}).
\end{aligned}
\]
The trace of \(M\) equals its quartet eigenvalue, so its doublet block has zero trace. With \(H=Q\mathbf 1-M\) the doublet block is therefore
\[
Q\,\mathbf 1+K,\qquad K=\begin{pmatrix}\delta&\kappa\\\kappa&-\delta\end{pmatrix},
\]
\[
\delta=J_{bc}-\tfrac12(J_{ab}+J_{ac}),\qquad \kappa=-\tfrac{\sqrt3}{2}(J_{ab}-J_{ac}).
\]
The eigenvalues of \(K\) are \(\pm\sqrt{\delta^2+\kappa^2}\). Expanding,
\[
\begin{aligned}
\delta^2+\kappa^2&=J_{bc}^2-J_{bc}(J_{ab}+J_{ac})\\
&\quad+\tfrac14(J_{ab}+J_{ac})^2+\tfrac34(J_{ab}-J_{ac})^2\\
&=J_{ab}^2+J_{bc}^2+J_{ac}^2\\
&\quad-J_{ab}J_{bc}-J_{bc}J_{ac}-J_{ab}J_{ac}.
\end{aligned}
\]
Expanding the three squares in the theorem gives each \(J^2\) twice and each product with factor \(-2\). Half of that is the same expression. ∎

**Corollary.** The weight of the B–C singlet pair in the lower doublet is
\[
w_{BC}=\tfrac12\left(1-\frac{\delta}{R}\right).
\]
Because \(K^2=R^2\mathbf 1\), the projector on the lower state is \(\tfrac12(\mathbf 1-K/R)\), and its first diagonal element is \(w_{BC}\). Relabelling gives \(w_{AB}\). The pair vectors \((1,-1,0)/\sqrt2\) and \((0,1,-1)/\sqrt2\) have overlap \(-1/2\), so these weights need not add to one.

## Remark 1: the sign of J and the meaning of neglected overlap

For orthogonal orbitals, \(J_{ij}=(ij|ij)\) is the electrostatic self-repulsion of the distribution \(ij\), and is positive. Then \(E_S>E_T\), the reverse of a chemical bond. The theorem remains true, but the integrals of assumption 2 do not describe hydrogen abstraction.

A minimal model shows the size of the effect: two unit charges 0.93 angstrom apart, with one s function (STO-3G) on each. Energies are relative to separated atoms in the same basis. The overlapping functions, with overlap \(S=0.539\), give a singlet at −4.34 eV and a triplet at 6.24 eV, so \(J=-5.29\) eV. After orthogonalization the covalent singlet lies at 6.77 eV and the triplet stays at 6.24 eV, so \(J=+0.26\) eV. Adding the ionic states brings the lowest level to −4.95 eV. Orthogonalization thus moves the binding out of the covalent space and into its mixing with ionic states.

With overlapping orbitals, a pair has
\[
E_S=\frac{\mathcal Q+\mathcal K}{1+S^2},\qquad E_T=\frac{\mathcal Q-\mathcal K}{1-S^2},
\]
\[
\mathcal K=(ab|ab)+2S\,h_{ab}+S^2V_{nn}.
\]
Here \(\mathcal Q=V_{nn}+h_{aa}+h_{bb}+(aa|bb)\). The term \(2Sh_{ab}\) can make the exchange negative. Half the splitting is
\[
\frac{E_S-E_T}{2}=\frac{\mathcal K-S^2\mathcal Q}{1-S^4}.
\]
Measuring energies from the separated atoms subtracts the atomic energies from \(V_{nn}\) in both \(\mathcal Q\) and \(\mathcal K\), and \(\mathcal Q\) becomes an interaction energy. The correction \(S^2\mathcal Q\) is then a product of two quantities that are small at large distance. This is the sense in which overlap may be dropped from the normalization while its effect on \(\mathcal K\) is kept.

The assumption needed for abstraction is therefore a pair rule: the three-electron matrix keeps the form of Lemma 1, \(Q=Q_{AB}+Q_{BC}+Q_{AC}\), and each pair is fixed by its diatomic curves,
\[
Q_{ij}=\frac{E_S+E_T}{2},\qquad J_{ij}=\frac{E_S-E_T}{2}.
\]
Three-body terms are discarded. The rule was tested on a line of three unit charges with the same s functions, comparing the doublet energy with all overlaps kept with the London energy built from that model's pair curves:

- Spacing 0.93 angstrom, \(S=0.539\): −3.60 eV against −3.02 eV, an error of 11% of the neighbour \(|J|\).
- Spacing 1.50 angstrom, \(S=0.257\): −1.288 eV against −1.253 eV, an error of 2.9%.
- Spacing 2.50 angstrom, \(S=0.050\): an error of 0.2%.

Both sides of this comparison leave out ionic states. Within that limit the formula is good at weak overlap. At 0.93 angstrom the error is 0.58 eV in this minimal covalent model, and its size depends on the setting: 0.74 eV with an unscaled hydrogen exponent, and about 0.2 eV when full-CI singlet and triplet curves of H\(_2\) in a cc-pVDZ or 6-311G** basis are used against full-CI H\(_3\), whose energy at this geometry lies 0.44 to 0.48 eV above the reactants. In every case the error is a large part of an abstraction barrier, so the formula cannot be trusted for barrier heights at bonding distances.

## Remark 2: limits

**A far away.** With \(J_{ab}=J_{ac}=0\), \(R=|J_{bc}|\). For \(J_{bc}<0\) the lower root is \(Q_{BC}+J_{BC}\), the diatomic singlet, and \(w_{BC}=1\).

**Two equal bonds.** Let \(J_{ab}=J_{bc}=J<J_{ac}\). Then \(R=J_{ac}-J\), and
\[
E_-=Q_{AB}+Q_{BC}+J+(Q_{AC}-J_{AC}).
\]
The two partial bonds share one exchange energy \(J\). The last bracket is the triplet energy of the end pair, so the ends repel if their triplet curve is repulsive. Bending at fixed bond lengths shortens \(r_{AC}\) and raises the energy, which favours the line. Here \(\delta=-R/2\), so each pair weight is 3/4.

**Three equal exchanges.** Then \(R=0\) and the two doublets are degenerate. A treatment that follows the lower surface alone is unsafe near such a geometry.

## Example: a hydrogen atom and a methyl C–H bond

Take a Morse curve for each singlet and a repulsive companion (anti-Morse) for each triplet:
\[
E_S=D(x^2-2x),\qquad E_T=\tfrac12D(x^2+2x),\qquad x=e^{-\beta(r-r_0)} .
\]
Half the sum and half the difference are
\[
Q=\tfrac D4(3x^2-2x),\qquad J=\tfrac D4(x^2-6x).
\]
Rough typical parameters are \(D=4.7\) eV, \(r_0=0.74\) angstrom, \(\beta=1.94\) per angstrom for H–H, and 4.6 eV, 1.09 angstrom, 1.85 per angstrom for C–H. The A–C pair uses the C–H curve. The two depths are not of the same kind: 4.7 eV is close to the H–H well depth, while 4.6 eV is close to the C–H dissociation enthalpy. The C–H well of methane is somewhat deeper than the H–H well, so the real electronic reaction energy is slightly positive (+0.19 eV in CCSD(T)/cc-pVDZ), opposite in sign to that of this model.

The collinear surface has a stationary point at \(r_{AB}=1.004\) and \(r_{BC}=1.336\) angstrom, with one negative curvature in these two coordinates: a saddle. For the A–B pair, \(x=e^{-1.94\times0.264}=0.599\), hence
\[
\begin{aligned}
Q_{AB}&=1.175\,(1.076-1.198)=-0.143\ \text{eV},\\
J_{AB}&=1.175\,(0.359-3.594)=-3.80\ \text{eV}.
\end{aligned}
\]
The other exchanges are \(J_{BC}=-3.915\) and \(J_{AC}=-0.672\) eV, and the Coulomb terms add to −0.408 eV. Then
\[
R=\sqrt{\tfrac12(0.115^2+3.243^2+3.129^2)}=3.19\ \text{eV},
\]
\[
E_-=-0.4075-3.1875=-3.595\ \text{eV}.
\]
The reactants lie at −4.600 eV, so the barrier is 1.005 eV (97.0 kJ/mol), for a reaction energy of −0.10 eV.

The balance can be read term by term. In the intact C–H bond \(x=1\), so \(Q=D/4=1.15\) eV and \(|J|=5D/4=5.75\) eV. Going to the saddle loses \(5.75-3.19=2.56\) eV of exchange binding and gains \(1.15+0.41=1.56\) eV from the Coulomb terms. The difference is the barrier. The pair weights, \(w_{BC}=0.763\) and \(w_{AB}=0.736\), are close to the 3/4 of two equal bonds.

At this saddle the end pair has triplet energy \(-0.194+0.672=0.478\) eV. Bending to 150 degrees with both bonds held fixed costs 0.078 eV, and to 120 degrees 0.395 eV. The upper doublet, at 2.78 eV, is well separated here. The full set of values is in the numerical output.

## Remark 3: how far the barrier can be trusted

The Sato form represents overlap by one constant \(k\) in place of \(S^2\) for every pair:
\[
E_S=\frac{Q'+J'}{1+k},\qquad E_T=\frac{Q'-J'}{1-k},\qquad E=\frac{\sum Q'-R'}{1+k},
\]
where \(R'\) is \(R\) evaluated with the \(J'\). Solving for the pair quantities and dividing by \(1+k\),
\[
\frac{Q'}{1+k},\ \frac{J'}{1+k}=\frac12\left[E_S\pm\frac{1-k}{1+k}E_T\right].
\]
This is the London formula with every triplet curve multiplied by \((1-k)/(1+k)\). For \(k=0.15\) the multiplier is 0.74, and the barrier falls to 0.338 eV at its own saddle. Lowering the triplet prefactor from 0.50 to 0.45 with \(k=0\) gives 0.762 eV. In this surface, a correction for overlap and a change of assumed triplet height are thus the same kind of adjustment, and the barrier is very sensitive to both.

Nuclear motion matters too. With masses of 1, 1 and 14 u, the carbon end being treated as free, the C–H stretching quantum of 0.376 eV is replaced at the saddle by a stable stretch of 0.158 eV. The stretches alone change the zero-point energy by \(\tfrac12(0.158-0.376)=-0.109\) eV. This should not be used as a correction to the barrier by itself: the saddle also has two bending modes, absent from the separated reactants of this three-body model, and their zero-point energy of about 0.1 eV nearly cancels it.

The unstable mode has \(\hbar|\omega|=0.328\) eV. For a parabolic barrier, passage deep below the top takes over under roughly \(\hbar|\omega|/(2\pi k_B)=607\) K; shallower tunnelling already matters well above that temperature. At an assumed film temperature of 550 K, \(k_BT=0.0474\) eV, and the leading Wigner correction is \(1+(0.328/0.0474)^2/24=3.0\). That expansion is the start of the parabolic-barrier factor \((u/2)/\sin(u/2)\), with \(u=\hbar|\omega|/k_BT\), and needs \(u\) well below \(2\pi\). Here \(u=6.9\), so the factor is not a reliable rate correction. The 607 K belongs to the 1.0 eV barrier of this surface and falls with it: 547 K for a triplet prefactor of 0.45, about 500 K when the barrier is tuned to 0.6 eV, and 406 K for the Sato form. A rough coupled-cluster curvature for H + CH\(_4\) (small basis, rigid methyl group) gives \(\hbar|\omega|\approx0.16\) eV and a crossover near 300 K. A film at 550 K is therefore below the crossover only on the uncorrected London surface; for the real reaction tunnelling at that temperature is a moderate correction.

Set beside a real SiCOH film under a remote hydrogen plasma, the bond parameters and temperature are of typical size, but the London barrier is not: abstraction from a methyl C–H bond by atomic hydrogen has a barrier of roughly 0.5 to 0.7 eV. The barrier depends strongly on the neglect of overlap and on the chosen triplet height; the curve assumed for the A–C pair and the missing ionic and three-body terms add further uncertainty. The Sato correction moves the barrier by −0.67 eV, and at 550 K it changes the Boltzmann factor from \(6\times10^{-10}\) to \(8\times10^{-4}\), a factor of about a million. A real methyl group is also tied to the network, and a plasma may supply oxygen atoms, whose two unpaired electrons do not fit a three-electron model. The surface can be used to study how bond exchange produces a barrier; a damage rate requires a barrier calibrated or computed for the actual radical and film.

## Numbers as computed

```
Largest algebra error, random integrals: 1.4e-14
Two-centre test: spacing 0.93 angstrom, overlap 0.539
  overlapping orbitals: singlet -4.344, triplet 6.242 eV
  overlapping orbitals: J -5.293 eV
  orthogonal orbitals: singlet 6.770, triplet 6.242 eV
  orthogonal orbitals: J 0.264 eV
  orthogonal plus ionic states: lowest -4.953 eV
Three-centre test: overlap kept versus London from pair curves
  spacing 0.93 angstrom, neighbour overlap 0.539
    kept -3.6037, London -3.0226 eV, error/|J| 0.1098
  spacing 1.50 angstrom, neighbour overlap 0.257
    kept -1.2880, London -1.2532 eV, error/|J| 0.0292
  spacing 2.50 angstrom, neighbour overlap 0.050
    kept -0.0488, London -0.0487 eV, error/|J| 0.0020
H-H input: depth 4.70 eV, length 0.74 angstrom, range 1.94 1/angstrom
C-H input: depth 4.60 eV, length 1.09 angstrom, range 1.85 1/angstrom
Masses A, B, C: 1, 1, 14 u
Reactant energy: -4.600 eV
Reaction energy: -0.100 eV
Saddle: r_AB 1.004, r_BC 1.336, r_AC 2.340 angstrom
  pair AB: Q -0.1433, J -3.8002 eV
  pair BC: Q -0.0705, J -3.9149 eV
  pair AC: Q -0.1938, J -0.6716 eV
  Q sum -0.4075, root R 3.1875 eV
  lower doublet -3.5951, upper doublet 2.7800 eV
  quartet 7.9792 eV
  pair-state weights: BC 0.763, AB 0.736 (not additive)
Barrier, London: 1.005 eV = 97.0 kJ/mol
Barrier, Sato parameter 0.15: 0.338 eV
  Sato saddle: r_AB 0.960, r_BC 1.257 angstrom
Barrier, triplet factor 0.45 instead of 0.50: 0.762 eV
Bending cost at fixed bonds: 150 deg 0.078, 120 deg 0.395 eV
C-H stretch quantum: 0.376 eV
Saddle stable stretch quantum: 0.158 eV
Stretch zero-point change of barrier: -0.109 eV
Saddle unstable-mode quantum, magnitude: 0.328 eV
Tunnelling crossover temperature: 607 K
Film temperature 550 K, kT 0.0474 eV
Wigner factor at film temperature: 3.00
Boltzmann factor, London barrier: 6.19e-10
Boltzmann factor, Sato barrier: 7.92e-04
```
